# Instantaneous Auger lifetime in silicon at high pair density: test program

```python
"""Auger lifetime of electron-hole pairs in silicon.

Result under test: for equal electron and hole densities n, the pair loss
rate is C*n**3 and the instantaneous lifetime is tau = 1/(C*n**2).
C = C_n + C_p is the ambipolar coefficient (cm^6/s), n is in cm^-3.
C_n belongs to electron-electron-hole events, C_p to hole-hole-electron events.
Material parameters other than C and n are rough typical values for silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

# Inputs
C = 4e-31                  # cm^6/s
n0 = 1e19                  # cm^-3
C_n, C_p = 0.75 * C, 0.25 * C
temperature = 300.0        # K
B_rad = 5e-15              # cm^3/s
tau_trap = 10e-6           # s
surface_velocity = 100.0   # cm/s
thickness = 10e-4          # cm
diffusivity = 10.0         # cm^2/s
donors = 1e16              # cm^-3
n_intrinsic = 1e10         # cm^-3
gap = 1.12                 # eV
heat_capacity = 1.66       # J/(cm^3 K)
permittivity = 11.7        # relative
mass_e, mass_h = 1.1, 1.0  # density-of-states masses, electron masses
mass_reduced = 0.15        # exciton reduced mass, electron masses

tau = 1 / (C * n0**2)      # s
ns = 1e9

# Powers of density: count triples that share a cell after random placement
rng = np.random.default_rng(7)
cells = 4_000_000
carriers = 400_000


def place(number):
    return np.bincount(rng.integers(cells, size=number), minlength=cells)


def electron_electron_hole(electrons, holes):
    return np.sum(electrons * (electrons - 1) // 2 * holes)


e1, h1 = place(carriers), place(carriers)
e2, h2 = place(2 * carriers), place(2 * carriers)
base = electron_electron_hole(e1, h1)
ratio_e = electron_electron_hole(e2, h1) / base
ratio_h = electron_electron_hole(e1, h2) / base
ratio_both = electron_electron_hole(e2, h2) / base
ratio_bound = electron_electron_hole(e2, e2) / electron_electron_hole(e1, e1)
# Tolerance 15 percent: about 2000 triples in the base sample
assert abs(ratio_e / 4 - 1) < 0.15
assert abs(ratio_h / 2 - 1) < 0.15
assert abs(ratio_both / 8 - 1) < 0.15
assert 3.8 < ratio_bound < 4.6

# Decay as a sum of mean waiting times between single recombination events
N0 = 20000
volume = N0 / n0
N = np.arange(N0, N0 // 10, -1, dtype=float)
event_rate = (C_n * N * (N - 1) * N + C_p * N * N * (N - 1)) / volume**2
times = np.cumsum(1 / event_rate)
remaining = N - 1


def time_to_fraction(fraction):
    return np.interp(-fraction * N0, -remaining, times)


half_time = 1.5 * tau
e_time = (np.e**2 - 1) / 2 * tau
left_after_tau = 1 / np.sqrt(3)
later_lifetime = 3 * tau
assert abs(N0 / event_rate[0] / tau - 1) < 1e-3
assert abs(time_to_fraction(0.5) / half_time - 1) < 2e-3
assert abs(time_to_fraction(1 / np.e) / e_time - 1) < 2e-3
assert abs(np.interp(tau, times, remaining) / N0 - left_after_tau) < 1e-3
i = np.searchsorted(times, tau)
slope_lifetime = ((times[i + 100] - times[i - 100])
                  / np.log(remaining[i - 100] / remaining[i + 100]))
assert abs(slope_lifetime / later_lifetime - 1) < 3e-3

# Small disturbance about a steady state held by constant generation
small_signal = tau / 3
run = solve_ivp(lambda t, x: 1 - x**3, (0, 0.3), [1.001],
                rtol=1e-10, atol=1e-13)
measured = 0.3 * tau / np.log(0.001 / (run.y[0, -1] - 1))
assert abs(measured / small_signal - 1) < 3e-3

# Parallel loss channels
tau_rad = 1 / (B_rad * n0)
tau_surface = thickness / (2 * surface_velocity)
k = brentq(lambda q: q * np.tan(q * thickness / 2)
           - surface_velocity / diffusivity,
           1e-6 / thickness, 0.999 * np.pi / thickness)
assert abs(1 / (diffusivity * k**2) / tau_surface - 1) < 0.01
tau_total = 1 / (1 / tau + 1 / tau_rad + 1 / tau_trap + 1 / tau_surface)

# Background donors: excess holes n0, electrons n0 + donors
electrons = n0 + donors
loss = (C_n * electrons + C_p * n0) * electrons * n0
donor_change = loss / (C * n0**3) - 1
reverse_fraction = (n_intrinsic / n0)**2

# Diffusion at the peak of a Gaussian profile; lengths in um, times in ns
D_um = diffusivity * 1e8 / ns
tau_ns = tau * ns
width = np.sqrt(D_um * tau_ns)
x = np.linspace(0, 6 * width, 301)
dx = x[1] - x[0]


def diffuse_and_recombine(t, u):
    lap = np.empty_like(u)
    lap[1:-1] = u[2:] - 2 * u[1:-1] + u[:-2]
    lap[0] = 2 * (u[1] - u[0])
    lap[-1] = 2 * (u[-2] - u[-1])
    return D_um * lap / dx**2 - u**3 / tau_ns


short = 0.002 * tau_ns
run = solve_ivp(diffuse_and_recombine, (0, short),
                np.exp(-x**2 / (2 * width**2)), rtol=1e-9, atol=1e-12)
peak_lifetime = -short / np.log(run.y[0, -1])
peak_formula = 1 / (1 / tau_ns + D_um / width**2)
assert abs(peak_lifetime / peak_formula - 1) < 0.02
narrow_lifetime = 1 / (1 / tau_ns + D_um / 1.0**2)

# Degeneracy from Fermi-Dirac integrals
kT = const.k * temperature


def fermi(power, eta):
    return quad(lambda y: y**power * expit(eta - y), 0, 60,
                epsabs=1e-12, epsrel=1e-10, limit=200)[0]


def band(mass):
    m = mass * const.m_e
    prefactor = (2 * m * kT / const.hbar**2)**1.5 / (2 * np.pi**2) * 1e-6
    effective = 2 * (m * kT / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
    classical = prefactor * quad(lambda y: np.sqrt(y) * np.exp(-y), 0, 60)[0]
    assert abs(classical / effective - 1) < 1e-6
    eta = brentq(lambda z: prefactor * fermi(0.5, z) / n0 - 1, -10, 10)
    energy_ratio = fermi(1.5, eta) / (1.5 * fermi(0.5, eta))
    assert abs(energy_ratio - 1 - n0 / effective / 2**2.5) < 0.002
    step = 1e-3
    response = prefactor * (fermi(0.5, eta + step)
                            - fermi(0.5, eta - step)) / (2 * step)
    return effective, eta, energy_ratio, response


Nc, eta_e, energy_e, response_e = band(mass_e)
Nv, eta_h, energy_h, response_h = band(mass_h)

# Static screening length and the fate of bound pairs
eps = permittivity * const.epsilon_0
screening = np.sqrt(eps * kT / (const.e**2 * (response_e + response_h) * 1e6))
debye = np.sqrt(eps * kT / (const.e**2 * 2 * n0 * 1e6))
assert abs(screening / debye - 1) < 0.10
bohr = const.physical_constants["Bohr radius"][0]
exciton_radius = permittivity / mass_reduced * bohr
screen_ratio = screening / exciton_radius


def lowest_level(inverse_length):
    h = 0.02
    r = h * np.arange(1, 2000)
    diagonal = 1 / h**2 - np.exp(-r * inverse_length) / r
    off = np.full(len(r) - 1, -0.5 / h**2)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


assert abs(lowest_level(0.0) + 0.5) < 1e-3
assert lowest_level(0.5) < -0.1
assert lowest_level(1 / screen_ratio) > 0

lattice_rise = n0 * gap * const.e / heat_capacity
time_au = const.physical_constants["atomic unit of time"][0]

print(f"Auger coefficient C: {C:.1e} cm^6/s")
print(f"Pair density n: {n0:.1e} cm^-3")
print(f"Pair loss rate C n^3: {C*n0**3:.2e} cm^-3 s^-1")
print(f"Relative loss rate C n^2: {C*n0**2:.2e} s^-1")
print(f"Instantaneous Auger lifetime: {tau*ns:.2f} ns")
print(f"Same lifetime: {tau/time_au:.3e} atomic units of time")
print(f"Lifetime at twice the density: {ns/(C*(2*n0)**2):.2f} ns")
print(f"Lifetime at half the density: {ns/(C*(n0/2)**2):.1f} ns")
print(f"Triples ratio, electrons doubled: {ratio_e:.2f}")
print(f"Triples ratio, holes doubled: {ratio_h:.2f}")
print(f"Triples ratio, both doubled: {ratio_both:.2f}")
print(f"Triples ratio, bound pairs doubled: {ratio_bound:.2f}")
print(f"Time to half density: {half_time*ns:.1f} ns")
print(f"Same from event sum: {time_to_fraction(0.5)*ns:.2f} ns")
print(f"Time to 1/e density: {e_time*ns:.1f} ns")
print(f"Fraction left after one initial lifetime: {left_after_tau:.3f}")
print(f"Instantaneous lifetime at that time: {later_lifetime*ns:.1f} ns")
print(f"Small-signal lifetime: {small_signal*ns:.2f} ns")
print(f"Temperature: {temperature:.0f} K")
print(f"Radiative coefficient (rough): {B_rad:.1e} cm^3/s")
print(f"Radiative lifetime: {tau_rad*1e6:.1f} us")
print(f"Trap lifetime (rough): {tau_trap*1e6:.1f} us")
print(f"Film thickness: {thickness*1e4:.1f} um")
print(f"Surface velocity (rough): {surface_velocity:.0f} cm/s")
print(f"Surface lifetime: {tau_surface*1e6:.2f} us")
print(f"Lifetime with all these channels: {tau_total*ns:.2f} ns")
print(f"Background donor density: {donors:.1e} cm^-3")
print(f"Auger rate change from donors: {100*donor_change:.3f} percent")
print(f"Intrinsic density (rough): {n_intrinsic:.1e} cm^-3")
print(f"Reverse-process fraction: {reverse_fraction:.1e}")
print(f"Ambipolar diffusivity (rough): {diffusivity:.1f} cm^2/s")
print(f"Gaussian width for equal rates: {width:.2f} um")
print(f"Peak lifetime at that width, formula: {peak_formula:.2f} ns")
print(f"Peak lifetime at that width, solved: {peak_lifetime:.2f} ns")
print(f"Peak lifetime for 1 um width: {narrow_lifetime:.2f} ns")
print(f"State masses, electron and hole: {mass_e:.2f}, {mass_h:.2f} m_e")
print(f"Effective state densities: {Nc:.2e}, {Nv:.2e} cm^-3")
print(f"Fermi levels from band edges: {eta_e:.2f}, {eta_h:.2f} kT")
print(f"Electron mean energy rise: {100*(energy_e-1):.1f} percent")
print(f"Hole mean energy rise: {100*(energy_h-1):.1f} percent")
print(f"Relative permittivity: {permittivity:.1f}")
print(f"Exciton reduced mass (rough): {mass_reduced:.2f} m_e")
print(f"Screening length: {screening*1e9:.2f} nm")
print(f"Unscreened exciton radius: {exciton_radius*1e9:.2f} nm")
print(f"Screening length / exciton radius: {screen_ratio:.3f}")
print(f"Band gap (rough): {gap:.2f} eV")
print(f"Heat capacity (rough): {heat_capacity:.2f} J/(cm^3 K)")
print(f"Lattice heating if all pairs recombine: {lattice_rise:.2f} K")
print("all tests passed")
```

It prints:

```
Auger coefficient C: 4.0e-31 cm^6/s
Pair density n: 1.0e+19 cm^-3
Pair loss rate C n^3: 4.00e+26 cm^-3 s^-1
Relative loss rate C n^2: 4.00e+07 s^-1
Instantaneous Auger lifetime: 25.00 ns
Same lifetime: 1.034e+09 atomic units of time
Lifetime at twice the density: 6.25 ns
Lifetime at half the density: 100.0 ns
Triples ratio, electrons doubled: 4.10
Triples ratio, holes doubled: 2.03
Triples ratio, both doubled: 8.23
Triples ratio, bound pairs doubled: 4.25
Time to half density: 37.5 ns
Same from event sum: 37.50 ns
Time to 1/e density: 79.9 ns
Fraction left after one initial lifetime: 0.577
Instantaneous lifetime at that time: 75.0 ns
Small-signal lifetime: 8.33 ns
Temperature: 300 K
Radiative coefficient (rough): 5.0e-15 cm^3/s
Radiative lifetime: 20.0 us
Trap lifetime (rough): 10.0 us
Film thickness: 10.0 um
Surface velocity (rough): 100 cm/s
Surface lifetime: 5.00 us
Lifetime with all these channels: 24.78 ns
Background donor density: 1.0e+16 cm^-3
Auger rate change from donors: 0.175 percent
Intrinsic density (rough): 1.0e+10 cm^-3
Reverse-process fraction: 1.0e-18
Ambipolar diffusivity (rough): 10.0 cm^2/s
Gaussian width for equal rates: 5.00 um
Peak lifetime at that width, formula: 12.50 ns
Peak lifetime at that width, solved: 12.55 ns
Peak lifetime for 1 um width: 0.96 ns
State masses, electron and hole: 1.10, 1.00 m_e
Effective state densities: 2.90e+19, 2.51e+19 cm^-3
Fermi levels from band edges: -0.94, -0.78 kT
Electron mean energy rise: 6.1 percent
Hole mean energy rise: 7.0 percent
Relative permittivity: 11.7
Exciton reduced mass (rough): 0.15 m_e
Screening length: 0.97 nm
Unscreened exciton radius: 4.13 nm
Screening length / exciton radius: 0.235
Band gap (rough): 1.12 eV
Heat capacity (rough): 1.66 J/(cm^3 K)
Lattice heating if all pairs recombine: 1.08 K
all tests passed
```
